# What fixes the electron density in a donor-doped titanate?

## Setting and conventions

A crystal of SrTiO₃ holds La on a fraction 0.001 of its Sr sites at 1600 K. Each La is an ionised donor of charge $+1$. The crystal is in equilibrium with oxygen gas and touches an SrO-rich second phase, into which it can expel SrO. We want the electron density $n$ as a function of oxygen pressure.

The following premises hold throughout.

- $P$ is the oxygen partial pressure divided by 1 bar.
- A concentration is the number per formula unit divided by $\ell^3$, where $\ell=$ 3.905 Å is the room-temperature cell edge (compiled value, Zhang 2017). The donor concentration is then $D=$ 1.68 × 10¹⁹ cm⁻³.
- Defects and electrons are dilute and obey ideal mass action. Holes, oxygen vacancies and acceptors are left out.
- One kind of cation vacancy is present at a time, fully ionised: $\mathrm{V_{Sr}''}$ with $z=2$, or $\mathrm{V_{Ti}''''}$ with $z=4$. The numerical setting uses $\mathrm{V_{Sr}''}$.

Charge neutrality reads

$$n+z[\mathrm{V_{cat}}]=D .$$

The activities need reference states. Let $\mu^{\rm S}_{\rm SrO}$ be the chemical potential of SrO when the crystal coexists with the SrO-rich phase, and $\mu^{\rm T}_{\rm TiO_2}$ that of TiO₂ when it coexists with a TiO₂-rich phase. Both are taken as constants at the given temperature. Define

$$a_{\rm SrO}=e^{(\mu_{\rm SrO}-\mu^{\rm S}_{\rm SrO})/k_BT},\qquad a_{\rm TiO_2}=e^{(\mu_{\rm TiO_2}-\mu^{\rm T}_{\rm TiO_2})/k_BT}.$$

Unit activity thus means contact with the corresponding second phase.

Two model parameters are needed. The first is the width of the crystal's stability window,

$$w=\mu^{\rm S}_{\rm SrO}+\mu^{\rm T}_{\rm TiO_2}-\mu_{\rm SrTiO_3},$$

assumed to be 0.6 eV. The second is an equilibrium constant $K_T$, assumed to be 2 × 10⁻¹⁴ cm³, for the reaction

$$\mathrm{TiO_2}+\tfrac12\mathrm{O_2}+2e'\rightleftharpoons \mathrm{V_{Sr}''}+\mathrm{Ti_{Ti}}+3\,\mathrm{O_O}\qquad(\mathrm T)$$

This reaction builds one new formula unit whose Sr site is empty.

## An attempt that is wrong

**The following solution is wrong. Read it to find the line that fails.**

> Reaction (T) makes the compensating vacancies. TiO₂ is a solid, so it drops out of the mass-action law:
>
> $$[\mathrm{V_{Sr}''}]=K_T\,n^2P^{1/2}.$$
>
> At low pressure there are few vacancies, and $n=D$. At high pressure $2[\mathrm{V_{Sr}''}]=D$, so
>
> $$n=\left(\frac{D}{2K_T}\right)^{1/2}P^{-1/4}.$$
>
> The two branches meet at $P^*=1/(2K_TD)^2$.
>
> For the crystal described, $P^*=$ 2.22 × 10⁻¹². At an oxygen pressure of 0.2 bar, the high-pressure branch gives $n=$ 3.06 × 10¹⁶ cm⁻³.

**Stop and predict.** The same vacancy can be made by expelling SrO instead of taking in TiO₂. Write that reaction, and apply the attempt's rule that solids drop out. Should $n$ change?

## The symptom

The alternative reaction is

$$\mathrm{Sr_{Sr}}+\tfrac12\mathrm{O_2}+2e'\rightleftharpoons \mathrm{V_{Sr}''}+\mathrm{SrO}\qquad(\mathrm S)$$

It describes the same vacancy in the same crystal, so it must give the same $n$. With the activities kept, the two constants are

$$K_S=\frac{[\mathrm{V_{Sr}''}]\,a_{\rm SrO}}{n^2P^{1/2}},\qquad K_T=\frac{[\mathrm{V_{Sr}''}]}{a_{\rm TiO_2}\,n^2P^{1/2}} .$$

Their ratio is $K_S/K_T=a_{\rm SrO}\,a_{\rm TiO_2}$.

**Stop and predict.** Can both activities equal one in this crystal?

Equilibrium with the host crystal requires $\mu_{\rm SrO}+\mu_{\rm TiO_2}=\mu_{\rm SrTiO_3}$. Because the defects are dilute, $\mu_{\rm SrTiO_3}$ keeps its defect-free value. Inserting this sum into the definitions gives

$$a_{\rm SrO}\,a_{\rm TiO_2}=e^{-w/k_BT}\equiv\kappa .$$

Here $\kappa=$ 0.0129, so the activities cannot both be one. It also follows that $K_S=\kappa K_T=$ 2.58 × 10⁻¹⁶ cm³.

Dropping the solid from (T) gives a vacancy concentration $K_Tn^2P^{1/2}$. Dropping it from (S) gives $\kappa K_Tn^2P^{1/2}$. One rule has produced two answers for one crystal, and that contradiction gives the attempt away.

The pressure exponent gives no warning. Both versions have a high-pressure branch proportional to $P^{-1/4}$, and they differ in the prefactor.

## The faulty line

The fault lies in the sentence "TiO₂ is a solid, so it drops out." A solid's activity is one under the present convention if its reference phase is in contact with the crystal. Being solid is not enough.

**Stop and predict.** Temperature, $P$ and $D$ are set. Count the remaining unknowns and the independent equations before any second phase is named.

The unknowns are $n$, $[\mathrm{V_{Sr}''}]$, $a_{\rm SrO}$ and $a_{\rm TiO_2}$. The equations are neutrality, the mass-action law for (T), and $a_{\rm SrO}a_{\rm TiO_2}=\kappa$. The law for (S) follows from the last two and adds nothing new. Three equations cannot fix four unknowns.

The missing equation comes from the second phase. Contact with the SrO-rich phase sets $a_{\rm SrO}=1$, and therefore $a_{\rm TiO_2}=\kappa$. The attempt set $a_{\rm TiO_2}=1$ without saying so. Its answer belongs to a crystal touching the TiO₂-rich phase.

## The mended derivation

Now treat both kinds of vacancy together. The Ti vacancy forms by

$$\mathrm{Ti_{Ti}}+\mathrm{O_2}+4e'\rightleftharpoons \mathrm{V_{Ti}''''}+\mathrm{TiO_2}.$$

Expelling an oxide whose cation leaves a vacancy of charge $-z$ consumes $z$ electrons, and one O₂ molecule for every four electrons. Let $a$ be the activity of the expelled oxide: SrO for $z=2$, TiO₂ for $z=4$. With $K_2=K_S$ and $K_4$ the constant of the Ti reaction,

$$[\mathrm{V_{cat}}]=\frac{K_z}{a}\,n^zP^{z/4}.$$

**Stop and predict.** The electron density enters as $n^z$ and the pressure as $P^{z/4}$. What pressure exponent must $n$ have when vacancies carry all the compensation?

Put $u=n/D$ into the neutrality condition:

$$u+A\,u^z=1,\qquad A=\frac{zK_z}{a}\,D^{z-1}P^{z/4}.$$

The left side increases with $u$, so there is one positive root, and it lies between 0 and 1. Its two limits give the two regimes.

**Electronic compensation.** As $A\to0$, $u\to1$. Hence $n=D$, independent of pressure.

**Ionic compensation.** Since $Au^z=1-u\le1$, $u$ must vanish as $A\to\infty$. Then $Au^z\to1$, and

$$n=\left(\frac{aD}{zK_z}\right)^{1/z}P^{-1/4}.$$

The pressure exponent is $-1/4$ for both vacancies, because the factor $z$ in $P^{z/4}$ cancels against the $z$-th root. The donor exponent is $1/z$.

Define the crossover pressure $P^*$ as the point where the two limiting branches meet. This is the condition $A=1$:

$$P^*=\left(\frac{a}{zK_z}\right)^{4/z}D^{-4(z-1)/z}.$$

With the expelled oxide at unit activity, $a=1$, the results are as follows.

| Vacancy | Low $P$ | High $P$ | Crossover $P^*$ |
|---|---|---|---|
| $\mathrm{V_{Sr}''}$, $a_{\rm SrO}=1$ | $n=D$ | $n=(D/2K_2)^{1/2}P^{-1/4}$ | $1/(2K_2D)^2$ |
| $\mathrm{V_{Ti}''''}$, $a_{\rm TiO_2}=1$ | $n=D$ | $n=\left(\tfrac{1}{4}D/K_4\right)^{1/4}P^{-1/4}$ | $\tfrac{1}{4}K_4^{-1}D^{-3}$ |

**Stop and predict.** Double the donor concentration. By what factor does each crossover move?

It falls by a factor of 4 for Sr vacancies and by a factor of 8 for Ti vacancies. At the crossover itself $u+u^z=1$, so $n/D$ is 0.618 for Sr vacancies and 0.724 for Ti vacancies.

## The size of the error

Return to the La-doped crystal touching the SrO-rich phase. For $z=2$ the neutrality condition is a quadratic with the positive root

$$\frac nD=\frac{\sqrt{A+\tfrac{1}{4}}-\tfrac{1}{2}}{A},\qquad A=2K_SDP^{1/2}.$$

The attempt amounts to the same formula with $K_T$ in place of $K_S$.

**Stop and predict.** $K_T$ is larger than $K_S$. Does the attempt put the crossover too low or too high?

It puts the crossover too low. The mended value is $P^*=$ 1.33 × 10⁻⁸, against 2.22 × 10⁻¹² in the attempt. Since $P^*$ varies as $K^{-2}$, the attempt is too low by the factor $\kappa^{-2}=$ 6020.

The electron densities from the full quadratic are:

| O₂ pressure (bar) | $n/D$, mended | $n/D$, attempt | Mended / attempt |
|---|---|---|---|
| 10⁻¹⁴ | 0.999 | 0.941 | 1.06 |
| 10⁻⁸ | 0.643 | 0.115 | 5.60 |
| 0.2 | 0.0159 | 0.00182 | 8.75 |

The discrepancy grows down the table. At the lowest pressure both versions give more than nine tenths of $D$, because electrons carry most of the compensation in each. At the highest pressure vacancies dominate in both, and the ratio approaches its limiting value $\kappa^{-1/2}=$ 8.81. There the mended density is 2.68 × 10¹⁷ cm⁻³, while the attempt gives 3.06 × 10¹⁶ cm⁻³.

These numbers belong to the model, since they rest on the assumed $K_T$ and $w$.

## Check yourself

Suppose the vacancies are $\mathrm{V_{Ti}''''}$ instead, and the crystal still touches the SrO-rich phase. Someone uses the unit-activity row of the results table. Predict the correction before reading on.

The expelled oxide is now TiO₂, with activity $a=\kappa$ rather than one. The general formulas give $n\propto a^{1/4}$ on the high-pressure branch and $P^*\propto a$. The tabulated branch must therefore be multiplied by $\kappa^{1/4}=$ 0.337, and the tabulated crossover by $\kappa=$ 0.0129. The exponents of $D$ and $P$ stay as they were, because $\kappa$ depends on neither.